# Reading doping and intrinsic density from a warm MOS surface

Take uniformly doped p-type silicon at 450 K with full ionisation, Boltzmann statistics and a flat hole quasi-Fermi level. A bias $V_{CB}$ lowers the electron quasi-Fermi level uniformly by $qV_{CB}$. Measure $\psi$ from the neutral interior, where the densities are $p_b$ and $n_b$. Let $V_{FB}$ be the flat-band gate voltage at the same $V_{CB}$, with insulator charge independent of gate bias.

The readings below are made for this exercise, at $V_{CB}$ = 0.050 V, and rounded to 1 mV.

| Reading | $V_{GB}-V_{FB}$ (V) | $\psi_s$ (V) |
|---|---|---|
| 1 | 0.273 | 0.100 |
| 2 | 1.695 | 0.300 |

The insulator has an assumed thickness of 350 nm and an assumed relative permittivity of 4. The compiled silicon value 11.7 (Ioffe Institute, 300 K) is assumed at 450 K. **Find $N_A$ and $n_i$.**

## Step 1: the interior

**Predict:** which two relations fix $p_b$ and $n_b$?

Neutrality and the quasi-Fermi splitting give, with $\phi_t=kT/q$,

$$p_b-n_b=N_A,\qquad p_bn_b=n_i^2e^{-V_{CB}/\phi_t}.$$

## Step 2: integrate once

With $u=\psi/\phi_t$, Poisson's equation is

$$\psi''=\frac{q}{\varepsilon_s}\left[p_b(1-e^{-u})+n_b(e^u-1)\right].$$

**Predict:** what multiplier makes both sides integrable?

Use $2\psi'$, and integrate from the interior, where $\psi=\psi'=0$. Gauss's law, $C_i|V_{GB}-V_{FB}-\psi_s|=\varepsilon_s|\psi'_s|$, then gives

$$\begin{aligned}(V_{GB}-V_{FB}-\psi_s)^2=\gamma^2\Big[&\phi_te^{-\psi_s/\phi_t}+\psi_s-\phi_t\\&+e^{-(2\phi_F+V_{CB})/\phi_t}\left(\phi_te^{\psi_s/\phi_t}-\psi_s-\phi_t\right)\Big],\end{aligned}$$

where $\gamma=\sqrt{2q\varepsilon_sp_b}/C_i$, $\phi_F=\phi_t\ln(p_b/n_i)$, and $C_i$ is the insulator capacitance per area.

## Step 3: invert

**Predict:** which unknowns enter linearly?

They are $p_b$ and $n_b$. For reading $k$, set $u_k=\psi_{s,k}/\phi_t$, $y_k=(V_{GB}-V_{FB}-\psi_s)_k$ and

$$A_k=e^{-u_k}+u_k-1,\quad B_k=e^{u_k}-u_k-1,\quad K=\frac{2q\varepsilon_s\phi_t}{C_i^2}.$$

Then $S_k=y_k^2/K=p_bA_k+n_bB_k$. With $D=A_1B_2-A_2B_1$,

$$p_b=\frac{B_2S_1-B_1S_2}{D},\qquad n_b=\frac{A_1S_2-A_2S_1}{D}.$$

The readings yield $p_b$ = 1.06 × 10¹⁴ cm⁻³ and $n_b$ = 6.47 × 10¹² cm⁻³. Electrons supply 26% of $S_1$ and 95% of $S_2$.

## Step 4: carry the errors

**Predict:** does an error in $\psi_s$ enter once or twice?

Twice: through $y_k$ and through $u_k$. Differentiation gives $A_k\,dp_b+B_k\,dn_b=e_k$, with

$$e_k=\frac{2y_k}{K}(dV_{GB,k}-d\psi_{s,k})-\frac{p_b(1-e^{-u_k})+n_b(e^{u_k}-1)}{\phi_t}d\psi_{s,k}.$$

Here $dV_{GB,k}$ denotes the error in the tabulated difference. If every voltage error is at most $\delta$ = 0.5 mV, then to first order $|e_k|\le E_k$, where

$$E_k=\delta\left[\frac{4y_k}{K}+\frac{p_b(1-e^{-u_k})+n_b(e^{u_k}-1)}{\phi_t}\right].$$

Solving for $dp_b$ and $dn_b$ gives

$$|dN_A|\le\frac{(A_2+B_2)E_1+(A_1+B_1)E_2}{D},$$

$$\left|\frac{dn_i}{n_i}\right|\le\frac12\left[\frac{|B_2/p_b-A_2/n_b|E_1+|A_1/n_b-B_1/p_b|E_2}{D}+\frac{\delta}{\phi_t}\right].$$

## Answer

With temperature, permittivities and thickness held fixed, the model gives:

- $N_A$ = 9.99 × 10¹³ cm⁻³, with error bound 3.8 × 10¹² cm⁻³.
- $n_i=\sqrt{p_bn_b}\,e^{V_{CB}/(2\phi_t)}$ = 5.00 × 10¹³ cm⁻³, with error bound 2.5%.